# Fluorination mass gain in steady thermal atomic layer etching of alumina: a numerical check

```python
"""Thermal atomic layer etching of alumina: mass ratio of the half-cycles.

Result under test: in steady etching with HF and trimethylaluminium (TMA),
    G / L = r = 2 M(AlF3) / M(Al2O3) - 1 = 0.647
G = mass gained in the HF half-cycle, L = net mass lost per full cycle.
Conditions: the removed layer is fully converted to AlF3, and no HF, water
or ligands are retained. Areal amounts are in nmol/cm2, masses in ng/cm2.
The formulas are compared with an atom inventory of a film that is cycled.
"""
import numpy as np
import sympy as sp
from scipy.constants import Avogadro

# Atom order: Al, O, F, H, C. Standard atomic weights in g/mol.
WEIGHTS = np.array([26.98154, 15.999, 18.998403, 1.008, 12.011])
AL, O, F, H, C = np.eye(5)
OXIDE = 2 * AL + 3 * O
FLUORIDE = AL + 3 * F
HF = H + F
WATER = 2 * H + O
METHYL = C + 3 * H
TMA = AL + 3 * METHYL
PRODUCT = AL + F + 2 * METHYL      # volatile AlF(CH3)2


def molar_mass(atoms):
    return float(atoms @ WEIGHTS)


def balance(species):
    """Reaction coefficients from element conservation, first one set to 1."""
    matrix = sp.Matrix([[int(s[k]) for s in species] for k in range(5)])
    null = matrix.nullspace()
    assert len(null) == 1
    return [float(c / null[0][0]) for c in null[0]]


def cycle_film(growth, removed_fraction=1.0, hf=0.0, water=0.0,
               water_reacts=False, methyl=0.0, oxygen_left=0.0, cycles=60):
    """Cycle an atom inventory; return gain and net loss of every cycle.

    growth: oxide converted by one HF exposure of a fluoride-free surface;
    an existing fluoride layer slows further conversion (parabolic law).
    hf, water: amounts held from the HF step until the TMA step.
    methyl: groups left on the surface by TMA, exchanged for F by HF.
    oxygen_left: fraction of oxygen not exchanged in the converted layer.
    """
    layer = 2 * AL + 3 * oxygen_left * O + 6 * (1 - oxygen_left) * F
    film = 1000 * growth * OXIDE
    fluoride, methyl_now = 0.0, 0.0
    gains, losses = [], []
    for _ in range(cycles):
        start = molar_mass(film)
        # HF half-cycle
        converted = np.hypot(fluoride, growth) - fluoride
        film = film + converted * (layer - OXIDE)
        film = film + methyl_now * (F - METHYL)
        film = film + hf * HF + water * WATER
        middle = molar_mass(film)
        # TMA half-cycle
        removed = removed_fraction * (fluoride + converted)
        film = film - removed * layer - methyl_now * (AL / 3 + F)
        film = film - hf * HF - water * WATER
        if water_reacts:
            film = film + water / 3 * OXIDE
        film = film + methyl * (AL / 3 + METHYL)
        methyl_now = methyl
        fluoride += converted - removed
        gains.append(middle - start)
        losses.append(start - molar_mass(film))
    return np.array(gains), np.array(losses)


def close(a, b):
    return bool(np.isclose(a, b, rtol=1e-8, atol=0))


# Derived ratio
m_oxide, m_fluoride = molar_mass(OXIDE), molar_mass(FLUORIDE)
ratio = 2 * m_fluoride / m_oxide - 1
assert round(ratio, 3) == 0.647

# Reactions from element conservation, and masses from the gas side
fluorination = balance([OXIDE, HF, FLUORIDE, WATER])
exchange = balance([FLUORIDE, TMA, PRODUCT])
assert np.allclose(fluorination, [1, 6, -2, -3])
assert np.allclose(exchange, [1, 2, -3])
gas_gain = (fluorination[1] * molar_mass(HF)
            + fluorination[3] * molar_mass(WATER))
gas_removal = -2 * (exchange[1] * molar_mass(TMA)
                    + exchange[2] * molar_mass(PRODUCT))
assert close(gas_gain / (gas_removal - gas_gain), ratio)

# Worked example: round inputs
etch_nm = 0.050                    # net thickness removed per cycle, nm
density = 3.0                      # film density, g/cm3
net_loss = etch_nm * 1e-7 * density * 1e9
gain = ratio * net_loss
removal = gain + net_loss
amount = net_loss / m_oxide
units_per_nm2 = amount * 1e-9 * Avogadro / 1e14
monolayer_per_nm2 = (density * Avogadro / m_oxide * 1e-21) ** (2 / 3)

# Complete removal: every cycle must show the derived masses
g, l = cycle_film(amount)
assert np.allclose(g, gain, rtol=1e-8) and np.allclose(l, net_loss, rtol=1e-8)

# Partial removal: wrong ratio at first, derived ratio once steady
eta = 0.60
g, l = cycle_film(amount, removed_fraction=eta)
partial_first, partial_late = g[0] / l[0], g[-1] / l[-1]
assert close(partial_first, ratio / (eta * (1 + ratio) - ratio))
assert abs(partial_first - ratio) > 0.5
assert close(partial_late, ratio)
partial_late_loss = l[-1]

# Neglected effects at an assumed coverage of one species per nm2
coverage = 1e14 / Avogadro * 1e9   # nmol/cm2
oxygen_left = 0.10
hf_mass = coverage * molar_mass(HF)
water_mass = coverage * molar_mass(WATER)
methyl_shift = coverage * molar_mass(F - METHYL)
redeposited = coverage * m_oxide / 3
formula = {
    "HF retained": ratio + hf_mass / net_loss,
    "water retained, leaves intact": ratio + water_mass / net_loss,
    "water retained, reacts with TMA":
        (gain + water_mass) / (net_loss - redeposited),
    "methyl left by TMA": ratio + methyl_shift / net_loss,
    "oxygen left in removed layer": ratio * (1 - oxygen_left),
}
settings = {
    "HF retained": dict(hf=coverage),
    "water retained, leaves intact": dict(water=coverage),
    "water retained, reacts with TMA": dict(water=coverage,
                                           water_reacts=True),
    "methyl left by TMA": dict(methyl=coverage),
    "oxygen left in removed layer": dict(oxygen_left=oxygen_left),
}
simulated = {}
for name, options in settings.items():
    g, l = cycle_film(amount, **options)
    simulated[name] = g[-1] / l[-1]
    assert close(simulated[name], formula[name]), name

print("Molar masses and ratio")
for label, atoms in [("O", O), ("F", F), ("Al", AL), ("HF", HF),
                     ("H2O", WATER), ("CH3", METHYL),
                     ("Al2O3", OXIDE), ("AlF3", FLUORIDE)]:
    print(f"  M({label}) = {molar_mass(atoms):.3f} g/mol")
print(f"  gain per mole of Al2O3 converted = {gas_gain:.3f} g/mol")
print(f"  removal loss per mole of Al2O3 = {gas_removal:.3f} g/mol")
print(f"  r = gain / net loss = {ratio:.4f}")
print(f"  removal loss / net loss = {1 + ratio:.4f}")
print("Worked example")
print(f"  etch per cycle = {etch_nm:.3f} nm")
print(f"  film density = {density:.1f} g/cm3")
print(f"  net loss per cycle = {net_loss:.2f} ng/cm2")
print(f"  fluorination gain = {gain:.2f} ng/cm2")
print(f"  removal loss = {removal:.2f} ng/cm2")
print(f"  Al2O3 removed = {amount:.4f} nmol/cm2")
print(f"  Al2O3 units removed = {units_per_nm2:.3f} per nm2")
print(f"  Al2O3 units in a monolayer = {monolayer_per_nm2:.2f} per nm2")
print(f"  fraction of a monolayer = {units_per_nm2/monolayer_per_nm2:.3f}")
print("Partial fluoride removal (film inventory)")
print(f"  fraction removed per cycle = {eta:.2f}")
print(f"  gain / net loss, first cycle = {partial_first:.3f}")
print(f"  gain / net loss, steady = {partial_late:.4f}")
print(f"  net loss, steady = {partial_late_loss:.2f} ng/cm2")
print("Neglected effects")
print(f"  assumed coverage = {coverage:.4f} nmol/cm2 (1 per nm2)")
print(f"  mass of retained HF = {hf_mass:.2f} ng/cm2")
print(f"  mass of retained water = {water_mass:.2f} ng/cm2")
print(f"  alumina redeposited by that water = {redeposited:.2f} ng/cm2")
print(f"  extra gain from methyl exchange = {methyl_shift:.2f} ng/cm2")
print(f"  assumed fraction of oxygen left = {oxygen_left:.2f}")
for name, value in simulated.items():
    print(f"  gain / net loss, {name} = {value:.3f}")
print("tests ok")
```

It prints:

```
Molar masses and ratio
  M(O) = 15.999 g/mol
  M(F) = 18.998 g/mol
  M(Al) = 26.982 g/mol
  M(HF) = 20.006 g/mol
  M(H2O) = 18.015 g/mol
  M(CH3) = 15.035 g/mol
  M(Al2O3) = 101.960 g/mol
  M(AlF3) = 83.977 g/mol
  gain per mole of Al2O3 converted = 65.993 g/mol
  removal loss per mole of Al2O3 = 167.953 g/mol
  r = gain / net loss = 0.6472
  removal loss / net loss = 1.6472
Worked example
  etch per cycle = 0.050 nm
  film density = 3.0 g/cm3
  net loss per cycle = 15.00 ng/cm2
  fluorination gain = 9.71 ng/cm2
  removal loss = 24.71 ng/cm2
  Al2O3 removed = 0.1471 nmol/cm2
  Al2O3 units removed = 0.886 per nm2
  Al2O3 units in a monolayer = 6.80 per nm2
  fraction of a monolayer = 0.130
Partial fluoride removal (film inventory)
  fraction removed per cycle = 0.60
  gain / net loss, first cycle = 1.898
  gain / net loss, steady = 0.6472
  net loss, steady = 9.82 ng/cm2
Neglected effects
  assumed coverage = 0.1661 nmol/cm2 (1 per nm2)
  mass of retained HF = 3.32 ng/cm2
  mass of retained water = 2.99 ng/cm2
  alumina redeposited by that water = 5.64 ng/cm2
  extra gain from methyl exchange = 0.66 ng/cm2
  assumed fraction of oxygen left = 0.10
  gain / net loss, HF retained = 0.869
  gain / net loss, water retained, leaves intact = 0.847
  gain / net loss, water retained, reacts with TMA = 1.357
  gain / net loss, methyl left by TMA = 0.691
  gain / net loss, oxygen left in removed layer = 0.583
tests ok
```
